How surface band bending lowers the Hall electron count in GaAs

**Question**

I am stuck on this exercise: "An n-type GaAs film is 0.3 µm thick and doped at 1e17 cm⁻³. Show that a surface band bending of 0.7 V hides about one third of the electrons from a Hall measurement."

I reasoned that the surface can disturb the film over about one screening length. At 300 K I get 13.6 nm for that, which is less than 5 % of the thickness, nowhere near a third. I also don't see how an electron can be hidden at all. If it is in the film and can move, the magnetic field should deflect it like any other. And if the electron count comes out wrong, is the mobility from the same measurement wrong too?

**Answer**

Your doubt about "hidden" is justified. The missing electrons are not mobile electrons that the Hall effect overlooks. They have left the conduction band and sit in surface states, where they carry no current along the film. The Hall measurement counts what remains, and the error enters when that count is divided by the full thickness and called the doping.

The screening length is the wrong length here because it describes disturbances of order kT/e, which is 25.85 mV at 300 K. Your surface potential is 27 times larger. It pushes practically all electrons out of a layer, and the thickness of that layer has to be calculated.

**The depleted layer**

I use Gaussian units with e > 0, so an electron has charge −e. The surface is at z = 0 and the film ends at z = d. The donors have uniform density N and are all ionised, n(z) is the density of mobile electrons, and ε is the relative permittivity. Holes are neglected, the film is in the dark and in equilibrium, and for now the back interface is ideal, with no field there.

The charge density is e(N − n), so Poisson's equation for the potential φ is

φ'' = −4πe(N − n)/ε.

The electron's potential energy is U = −eφ. Multiplying by −e gives

U'' = 4πe²(N − n)/ε.

Choose U = 0 in the neutral part of the film. A band bending V means that U rises to eV at the surface.

The depletion picture replaces the real profile by a sharp edge: n = 0 for z < W and n = N for z > W. Beyond W there is neither charge nor field, so U and U' both vanish at z = W. Inside the layer U'' = 4πe²N/ε is constant. Integrating from W back to z gives

U'(z) = −(4πe²N/ε)(W − z),

and integrating again, with U(W) = 0,

U(z) = (2πe²N/ε)(W − z)².

The minus sign in U' is right, because the energy falls on going into the film. At the surface U(0) = eV, so

eV = 2πe²N W²/ε,

W = √[εV/(2πeN)].

(In SI units the same result reads W = √[2εε₀V/(eN)].)

The relative permittivity of GaAs is about 13; the calculation here uses ε = 12.9 as its input. The potential must be in statvolts: 0.70 V = 2.335e-3 statvolt. With e = 4.803e-10 esu,

W² = 12.9 × 2.335e-3 / (2π × 4.803e-10 × 1e17) cm² = 9.98e-11 cm²,

W = 9.99e-6 cm = 99.9 nm.

Therefore W/d = 99.9/300 = 0.333.

To see how your estimate fits in, write the screening length as L = √[εkT/(4πe²N)]. Then

W = L √(2eV/kT) = 13.6 nm × √(2 × 0.70/0.02585) = 100 nm,

in agreement up to rounding. The large potential multiplies your length by about 7.

**Where the electrons went**

The depleted donors carry positive charge eNW per unit area. With no field outside the surface and none at the back, Gauss's law requires zero total charge, so the surface states must hold NW extra electrons per area. That leaves a mobile sheet density

n_s = Nd − NW = N(d − W).

In numbers, Nd = 3.00e12 cm⁻², NW = 1.00e12 cm⁻² and n_s = 2.00e12 cm⁻².

**What the Hall effect counts**

It remains to show that the measurement returns n_s even though the density varies with depth. Let B point along z, and let μ be the mobility, for now the same for all electrons. The drift velocity follows from the total force:

v = −μ(E + v×B/c).

With β = μB/c, the two in-plane components are

v_x = −μE_x − βv_y,
v_y = −μE_y + βv_x.

Insert the second into the first:

v_x = −μE_x + βμE_y − β²v_x,

v_x = −μ(E_x − βE_y)/(1 + β²).

Put this back into the second:

v_y = −μE_y − βμ(E_x − βE_y)/(1 + β²) = −μ(E_y + βE_x)/(1 + β²).

The current density is −env. In a long uniform film E_x and E_y do not depend on depth, since a steady electric field has no curl and nothing varies along the film. Integrating the current density over depth therefore just replaces n by n_s = ∫n dz:

J_x = eμn_s(E_x − βE_y)/(1 + β²),
J_y = eμn_s(E_y + βE_x)/(1 + β²).

The Hall contacts draw no current, so J_y = 0 and E_y = −βE_x. Then

J_x = eμn_s(E_x + β²E_x)/(1 + β²) = eμn_s E_x,

E_y = −βJ_x/(eμn_s) = −BJ_x/(ecn_s).

The Hall coefficient of the sheet is

R_H = E_y/(J_x B) = −1/(ecn_s).

The mobility has dropped out, and so has the shape of n(z). The negative sign marks electrons. In this model the measurement gives N(d − W), and the shortfall relative to Nd is W/d, one third. This is the result you were asked to show.

**Is a sharp edge good enough?**

Real electrons spread over the edge of the depleted layer. The correction can be found without solving for the profile. Define a hidden depth W_eff by counting the missing electrons:

N W_eff = ∫(N − n) dz, taken over the whole film.

Integrate Poisson's equation once over the film. As U' = 0 at the back,

−U'(0) = (4πe²/ε) N W_eff.

A second expression for U'(0) comes from multiplying Poisson's equation by U'. The left side becomes U'U'' = (U'²/2)'. Integrating from the neutral film, where U = U' = 0, to the surface gives

U'(0)²/2 = (4πe²/ε)[N eV − ∫n dU], with U running from 0 to eV.

For a dilute electron gas n = N exp(−U/kT), and the integral is NkT[1 − exp(−eV/kT)]. The exponential is about e⁻²⁷ and can be dropped, leaving NkT.

At 1e17 cm⁻³ the gas is not quite dilute. With Fermi statistics n = N_c F_{1/2}(η − U/kT), where N_c is the effective density of states, η is the Fermi level measured from the band edge in the neutral film in units of kT, and

F_j(η) = [1/Γ(j+1)] ∫ xʲ/(1 + e^{x−η}) dx, from x = 0 to ∞.

The occupation factor depends on x − η, so its η-derivative is minus its x-derivative. Integrating by parts turns xʲ into j xʲ⁻¹, and Γ(j+1) = jΓ(j) then gives dF_j/dη = F_{j−1}. Hence F_{3/2} is the antiderivative of F_{1/2}, and

∫n dU = kT N_c F_{3/2}(η) = p NkT, with p = F_{3/2}(η)/F_{1/2}(η),

where the tiny value of F_{3/2} at the surface has again been dropped. Substituting the first expression for U'(0) into the second,

(4πe²/ε)² N² W_eff²/2 = (4πe²/ε) N (eV − pkT),

W_eff = √[ε(V − pkT/e)/(2πeN)].

So the sharp-edge formula survives, with V reduced by about one thermal voltage. Here η = −1.39 and p = 1.040, so degeneracy changes the thermal correction by 4 %. (These are for a parabolic band; a nonparabolicity of 0.64 eV⁻¹ moves η to −1.46 and p to 1.037, and leaves the depth below unchanged at the digits shown.) The reduced potential is 0.700 − 1.040 × 0.02585 = 0.673 V, and

W_eff = 99.9 nm × √(0.673/0.700) = 98.0 nm.

The hidden fraction becomes 0.327. As a test, Poisson's equation with Fermi statistics was also solved on a grid across the 300 nm film, with no edge assumed, and the mobile electrons were counted. That too gives 98.0 nm, and n_s = 2.02e12 cm⁻². At 77 K, with V held at 0.70 V, the same calculation gives a fraction of 0.331, closer to the sharp-edge value because the thermal correction is smaller.

The derivation needs a neutral region at least a few screening lengths thick. Here about 200 nm remain, or 15 screening lengths.

**What you would read on the instruments**

Take μ = 4000 cm²/Vs (a rough typical value), a current I = 0.1 mA and B = 0.5 T. In practical units the Hall voltage has magnitude

V_H = IB/(en_s) = 1e-4 × 0.5/(1.602e-19 × 2.02e16) V = 15.45 mV,

with n_s in m⁻². An undepleted film would give two thirds of this, about 10.4 mV. Losing electrons raises the Hall voltage at fixed current, because the remaining ones must drift faster.

The sheet resistance is

R_s = 1/(en_sμ) = 1/(1.602e-19 × 2.02e12 × 4000) Ω = 772 Ω per square.

Now to your question about mobility. If you combine the measured n_s with the measured R_s, you get

μ = 1/(en_sR_s) = 4000 cm²/Vs,

which is correct, and neither the film thickness nor the depletion depth enters. If you instead trust the nominal doping and use Nd in place of n_s, you get

4000 × 2.02/3.00 = 2690 cm²/Vs,

too low by the hidden fraction. The missing electrons have then been mistaken for slow ones.

The doping has the opposite problem. Dividing n_s by the full thickness gives 6.7e16 cm⁻³ instead of 1e17 cm⁻³. To correct it you cannot simply subtract a known W, since W depends on the N you are looking for. Write NW = a√N with a = √[εV/(2πe)]. Then

Nd − a√N = n_s,

which is a quadratic equation for √N. Its positive root is

√N = [a + √(a² + 4dn_s)]/(2d).

For this film a = W√N = 9.99e-6 × 3.162e8 = 3159 cm^(−1/2), so a² = 9.98e6 cm⁻¹, while 4dn_s = 2.424e8 cm⁻¹. Hence

√N = (3159 + 15887)/(6e-5) = 3.174e8 cm^(−3/2),

N = 1.008e17 cm⁻³.

The remaining 0.8 % comes from using the sharp-edge W, which is 1.9 nm too deep. Since d(Nd − a√N)/dN = d − W/2 = 250 nm, that excess shifts N by 1.9/250, or 0.8 %.

**When it is not a third**

The fraction W/d varies as √V/(d√N). A 1 µm film with the same doping and band bending would lose 10 %. At the other end, the sharp-edge formula says that a film of 100 nm has no neutral part left. The same happens to your 300 nm film if N is lowered by a factor of nine at the same V, to about 1.1e16 cm⁻³, because W then triples. Close to that limit the formulas here fail, since they assume a neutral region.

**How a real film compares**

The numbers above are in the usual range for a bare n-type GaAs surface, whose Fermi level tends to be held near the middle of the gap. A band bending between 0.6 and 0.8 V changes W/d from 0.308 to 0.356. Full ionisation is reasonable: the donor radius a* = εħ²/(m*e²), with m* = 0.067 electron masses, is 10.2 nm, so N^(1/3)a* = 0.47, above the rough threshold of 0.25 for metallic doping. The peak field is 4πeNW/ε = 2V/W = 0.14 MV/cm, below a rough breakdown field of 0.4 MV/cm. The assumption that a real film on a semi-insulating substrate breaks is the ideal back interface, where electrons can also be lost to traps.

To size that loss, let the substrate hold a net trapped negative charge of density N_t over a depth x_s, facing a depleted depth x_n in the film. Neutrality requires Nx_n = N_t x_s. The two parabolic pieces of potential add up to the bending V_b at that interface:

V_b = (2πe/ε)(Nx_n² + N_t x_s²) = (2πe/ε)Nx_n²(1 + N/N_t).

If V_b is also 0.70 V, comparison with the formula for W gives

x_n = W √[N_t/(N + N_t)].

For N_t = 1e15 cm⁻³ this is 9.9 nm, and front and back together take 0.366 of the electrons. For 1e16 cm⁻³ it is 30 nm, and the total is 0.433. Both densities are rough values. Read x_n as a count of lost electrons, Nx_n per area, and not as a real empty layer. For the smaller density the sharp-edge formula gives the film only V_b N_t/(N + N_t) = 7 mV of the bending. That is less than kT/e, so there is no sharp edge in the film, and electrons spread into the substrate. This spreading raises the film's share by about kT/e, but nearly all of the bending still lies in the substrate, where it fixes the trapped charge, so the count of trapped electrons remains a good estimate. With smooth edges at both interfaces the trapped counts are 9.7 nm and 29.5 nm, and the totals become 0.359 and 0.425. For the smaller density the film itself gives up 14 nm worth of electrons, but about a third of these stay mobile just inside the substrate. "One third" is therefore the share of the top surface, and the total shortfall can be noticeably larger.

Two further effects change the Hall count without removing any electrons. The first is uneven mobility. For β ≪ 1, adding up slices with their own μ gives

J_x = eE_x∫nμ dz,
J_y = eE_y∫nμ dz + (eB/c)E_x∫nμ² dz.

Setting J_y = 0 and solving for E_y/(J_xB) as before, the measured density is

n_H = (∫nμ dz)²/∫nμ² dz.

By the Cauchy–Schwarz inequality this cannot exceed n_s. If the mobility is halved in the last 50 nm next to the substrate, the sharp-edge estimate is n_H/n_s = (150 + 25)²/[200 × (150 + 12.5)] = 0.94. The computed profile gives a reading 5.7 % below the true n_s.

The second is the Hall factor r. Electrons of different energy have different relaxation times τ, and at low field the same kind of averaging gives n_H = n_s/r. For τ ∝ E^(−1/2), as for acoustic phonons, r = 1.16 in the neutral film. For τ ∝ E^(3/2), the simple law for ionised impurities, r = 1.87. These are low-field limits for two model laws (at 0.5 T and a drift mobility of 4000 cm²/Vs they fall to 1.14 and 1.71), not a prediction for your sample; polar optical phonons, important in GaAs at room temperature, follow neither. An unknown r thus adds its own error to the absolute count, and the mobility from the Hall data becomes rμ. But r nearly cancels when the film is compared with an undepleted one that scatters in the same way: the missing fraction is then 0.327 and 0.328 for the two laws. To use the doping correction above, first convert the reading to n_s = r n_H.

The remaining figures are in the numerical output below.

Computed values

```
film thickness d: 300 nm; doping N: 1.0e+17 cm^-3
band bending V: 0.70 V = 2.3349e-03 statvolt
relative permittivity: 12.9; mass ratio: 0.067
electron charge: 4.8032e-10 esu; temperature: 300 K
depletion depth W, sharp edge: 99.9 nm
hidden fraction W/d, sharp edge: 0.333
electrons in surface states N W: 9.990e+11 cm^-2
full sheet density N d: 3.000e+12 cm^-2
sheet density N(d-W), sharp edge: 2.001e+12 cm^-2
--- full Poisson solution, 300 K
thermal voltage kT/e: 25.85 mV
screening length: 13.6 nm
eta in neutral film: -1.39
pressure ratio p: 1.040
hidden depth, numerical: 97.96 nm
hidden depth, soft-edge formula: 97.96 nm
hidden fraction, numerical: 0.327
mobile sheet density, numerical: 2.020e+12 cm^-2
--- Hall measurement of that profile
mobility input: 4000 cm2/Vs; B: 0.5 T
current: 0.1 mA
Hall sheet density: 2.020e+12 cm^-2
Hall voltage: 15.45 mV
sheet resistance: 772 ohm per square
Hall mobility: 4000 cm2/Vs
mobility if N d is assumed: 2694 cm2/Vs
apparent doping n_s/d: 6.735e+16 cm^-3
doping after depletion correction: 1.008e+17 cm^-3
--- neglected effects
hidden fraction at 77 K, numerical: 0.331
W/d for V = 0.6 V: 0.308
W/d for V = 0.8 V: 0.356
back depletion, 1e15 cm^-3 trapped: 9.9 nm
front + back fraction, 1e15 cm^-3: 0.366
back depletion, 1e16 cm^-3 trapped: 30.1 nm
front + back fraction, 1e16 cm^-3: 0.433
Hall factor, time ~ E^-1/2: 1.163
Hall factor, time ~ E^3/2: 1.871
Hall hidden fraction, time ~ E^-1/2: 0.327
Hall hidden fraction, time ~ E^3/2: 0.328
half mobility in last 50 nm, Hall count change: -5.7 %
peak field 2V/W: 0.140 MV/cm
rough breakdown field, input: 0.4 MV/cm
donor radius a*: 10.2 nm
donor overlap N^(1/3) a*: 0.47
```
